Spreading of interface vacancies through a ferroelectric film during wake-up

Lecturer: A ferroelectric film fills 0 ≤ x ≤ d between two electrodes. At t = 0 its mobile vacancies, N per unit area, sit in a thin sheet at the face x = 0. The part of wake-up treated here is the spreading of these vacancies through the film. We follow their centroid, the mean distance from the face x = 0:

x̄(t) = (1/N) ∫₀ᵈ x c(x,t) dx,

where c(x,t) is the number of vacancies per unit volume. The result to be derived is

d/2 − x̄(t) = (4d/π²) Σ_odd (1/n²) exp(−n²π²Dt/d²).   (1)

Σ_odd means the sum over n = 1, 3, 5, …, and D is the diffusion coefficient.

Student: That is a strong claim about a film that is being cycled. What do you assume?

Lecturer: Five premises.

P1. The film is laterally uniform, so c depends on x and t.
P2. The vacancies are neutral and no other force acts on them, so their flux is J = −D ∂c/∂x.
P3. D is a constant, independent of position, time, field and concentration.
P4. Vacancies are neither created nor destroyed, so ∂c/∂t = −∂J/∂x.
P5. Both faces are blocking: J = 0 at x = 0 and at x = d.

P2, P3 and P4 together give the diffusion equation ∂c/∂t = D ∂²c/∂x². P2 and P5 give ∂c/∂x = 0 at both faces.

Student: I object to P2. Wake-up is done with an alternating field, and you have left the field out.

Lecturer: Let us put it in and see what happens. For a vacancy of charge ze in a field E, the Nernst–Einstein relation gives

J = −D ∂c/∂x + (zeED/k_BT) c.

The neutral limit is z = 0. The second term then vanishes for every waveform E(t). With D fixed by P3, the cycling enters (1) through the elapsed time t and in no other way. If z is not zero, the second term stays and (1) does not follow from these premises.

Student: Fine. Now I would separate variables, build c(x,t) as a series, and integrate it against x. But your initial sheet is a spike on the boundary, and I never know whether a spike at the edge counts fully or by half.

Lecturer: Then we avoid the spike. Give the sheet a thickness a, with 0 < a < d: the initial concentration is N/a for 0 ≤ x < a and zero beyond. All N vacancies are inside the film, so nothing is halved. We let a go to zero at the end.

We also don't need c(x,t) first. Define the cosine moments

A_n(t) = (1/N) ∫₀ᵈ c(x,t) cos(nπx/d) dx,   n = 1, 2, 3, …

For t > 0 the solution is smooth up to the faces, so we may differentiate under the integral and use the diffusion equation:

dA_n/dt = (D/N) ∫₀ᵈ (∂²c/∂x²) cos(nπx/d) dx.

Integrate by parts once:

dA_n/dt = (D/N) [(∂c/∂x) cos(nπx/d)]₀ᵈ + (D/N)(nπ/d) ∫₀ᵈ (∂c/∂x) sin(nπx/d) dx.

The bracket is zero because ∂c/∂x = 0 at both faces. Integrate by parts again:

dA_n/dt = (D/N)(nπ/d) [c sin(nπx/d)]₀ᵈ − (D/N)(nπ/d)² ∫₀ᵈ c cos(nπx/d) dx.

This bracket is zero because the sine vanishes at x = 0 and at x = d. What is left is

dA_n/dt = −(n²π²D/d²) A_n.

Each moment obeys its own equation, and A_n is continuous at t = 0, so

A_n(t) = A_n(0) exp(−n²π²Dt/d²).   (2)

Student: Why cosines? Sines would give the same decay rates.

Lecturer: Try it. With sin(nπx/d) as the weight, the second integration by parts leaves the bracket −(nπ/d)[c cos(nπx/d)]₀ᵈ, which contains the unknown concentrations at the two faces. The equation for that moment does not close. The cosine has zero slope at both faces, and this is what removes the face concentrations.

Student: But I want the moment with weight x, and x isn't a cosine. Its slope at the faces is 1.

Lecturer: We expand x in cosines. Extend x to the interval from −d to d as |x|, and repeat it with period 2d. The extended function is continuous and piecewise smooth, so its Fourier series converges to it uniformly. It is even, so the series has cosines and a constant. The constant is the mean value,

(1/d) ∫₀ᵈ x dx = d/2.

The coefficient of cos(nπx/d) is (2/d) ∫₀ᵈ x cos(nπx/d) dx. By parts,

∫₀ᵈ x cos(nπx/d) dx = [x (d/nπ) sin(nπx/d)]₀ᵈ − (d/nπ) ∫₀ᵈ sin(nπx/d) dx
= 0 + (d/nπ)² [cos(nπx/d)]₀ᵈ
= (d/nπ)² ((−1)ⁿ − 1).

For even n this is zero. For odd n it is −2d²/(n²π²), and the coefficient is −4d/(n²π²). Hence, for 0 ≤ x ≤ d,

x = d/2 − (4d/π²) Σ_odd (1/n²) cos(nπx/d).   (3)

Student: At x = 0 every cosine in (3) has slope zero, and the left side has slope 1. That looks like a contradiction.

Lecturer: It would be one if the series could be differentiated term by term at the face. The differentiated series has coefficients proportional to 1/n, whose absolute sum diverges, so uniform convergence isn't guaranteed for it. We need the values of (3), not its slope. For the values, the sum of 1/n² converges and that is enough.

Now multiply (3) by c/N and integrate over the film. Uniform convergence allows the integral to be taken term by term, and ∫₀ᵈ c dx = N at every time by P4 and P5. So

x̄(t) = d/2 − (4d/π²) Σ_odd A_n(t)/n².   (4)

Student: And the starting values?

Lecturer: For the sheet of thickness a,

A_n(0) = (1/a) ∫₀ᵃ cos(nπx/d) dx = sin(q_n)/q_n,   with q_n = nπa/d.

Put this and (2) into (4):

d/2 − x̄(t) = (4d/π²) Σ_odd (1/n²) [sin(q_n)/q_n] exp(−n²π²Dt/d²).   (5)

Now let a go to zero. Each factor sin(q_n)/q_n tends to 1.

Student: Each one, yes. But there are infinitely many, and for any fixed a the terms with large n are nowhere near 1.

Lecturer: That is the right worry. The absolute value of sin(q)/q never exceeds 1, so the nth term of (5) is bounded by 1/n² for every a and every t ≥ 0. The sum of these bounds converges and does not depend on a. By dominated convergence the limit may be taken term by term, and (5) becomes (1).

Student: Let me test it. At t = 0 the centroid has to be at the face.

Lecturer: Set x = 0 in (3). Every cosine is 1, so

Σ_odd 1/n² = π²/8.   (6)

At t = 0 the right side of (1) is therefore (4d/π²)(π²/8) = d/2, and x̄(0) = 0. As t grows without limit every exponential goes to zero and x̄ tends to d/2, the centroid of a uniform distribution.

Student: I have a harder test. Early on, the vacancies can't know that the far face exists. Their mean distance should grow as √t, and I see nothing but exponentials.

Lecturer: The √t comes from infinitely many exponentials acting together. For t > 0 we may differentiate (1) term by term, because the exponentials make the differentiated series converge uniformly on every interval that starts later than t = 0:

dx̄/dt = (4D/d) Σ_odd exp(−n²s),   with s = π²Dt/d².   (7)

Set y = n√s. Successive odd n are 2 apart, so the points y are 2√s apart, and each is the midpoint of a cell of that width; the cells together cover y > 0. Then 2√s Σ_odd exp(−n²s) is a Riemann sum, and since exp(−y²) is monotonic and integrable on y > 0, it tends to

∫₀^∞ exp(−y²) dy = √π/2   as s → 0.

So √s Σ_odd exp(−n²s) tends to √π/4. With √s = π√(Dt)/d, equation (7) gives

√t · dx̄/dt → (4D/d)(√π/4) · d/(π√D) = √(D/π).

Integrating from x̄(0) = 0 gives the early law

x̄(t) ≈ 2√(Dt/π)   as t → 0.   (8)

The thickness d has dropped out, as you demanded.

Student: Then which time constant describes the film?

Lecturer: The late one comes from n = 1. Define

τ = d²/(π²D),   (9)

so that s = t/τ. The fraction of the centroid's path still to be covered is

r(t) = (d/2 − x̄)/(d/2) = (8/π²) Σ_odd (1/n²) exp(−n²t/τ).   (10)

Separate the n = 1 term. For odd n ≥ 3 we have n² ≥ 9, so the other terms add up to at most exp(−9t/τ) Σ_{odd n≥3} 1/n², and by (6) that last sum is π²/8 − 1. Therefore

r(t) = (8/π²) exp(−t/τ) (1 + ε),   0 < ε ≤ (π²/8 − 1) exp(−8t/τ).   (11)

As t grows, ε goes to zero and r decays as exp(−t/τ). That makes τ the late relaxation time.

Student: So after one τ the fraction left is 1/e.

Lecturer: No. The prefactor 8/π² is below 1, because the higher terms have taken their share of the path earlier. At t = τ the series (10) gives r = 0.298, while 1/e is 0.368.

Student: I still distrust the centroid. Put half of the vacancies at each face. The centroid is at d/2 from the start, and nothing is homogenised.

Lecturer: Correct, and (4) shows why: the centroid contains the odd moments, and in your symmetric example they are all zero. For the one-sided start A₁(0) = 1, so the centroid does contain the slowest moment. To see what the concentration does, use the moments as Fourier coefficients. The constant term of c is N/d and the coefficient of cos(nπx/d) is (2N/d)A_n. For t > 0 and a → 0 this gives

c(x,t) = (N/d) [1 + 2 Σ_all cos(nπx/d) exp(−n²t/τ)],   (12)

where Σ_all runs over n = 1, 2, 3, … The even terms are present here, but the slowest of them decays as exp(−4t/τ). Late in the process the unevenness of c and the displacement of the centroid both decay with the same τ.

Student: The same rate, then. Also the same size?

Lecturer: No. At x = 0 the late relative excess of concentration is 2 exp(−t/τ), from the n = 1 term of (12). The late value of r is (8/π²) exp(−t/τ). Their ratio is

2/(8/π²) = π²/4.   (13)

So the relative excess at the starting face is π²/4 times the remaining fraction of the centroid's path.

Student: Equation (12) also gives me a consistency check. I can get dx̄/dt from the flux. By P4, dx̄/dt = −(1/N) ∫₀ᵈ x (∂J/∂x) dx. By parts, with J = 0 at the faces, that is (1/N) ∫₀ᵈ J dx, which is (D/N)[c(0,t) − c(d,t)].

Lecturer: Go on. What does (12) say about that difference?

Student: At x = 0 the cosines are 1, and at x = d they are (−1)ⁿ. The even terms cancel and the odd ones double, so the difference is (4N/d) Σ_odd exp(−n²t/τ). Multiplied by D/N it is (4D/d) Σ_odd exp(−n²t/τ). That is (7).

Lecturer: So the flux and the centroid series agree at every t > 0.

Student: Now numbers. Take La-doped HfO₂, 20 nm thick, at 125 °C.

Lecturer: We treat a model film of that kind. The thickness and temperature are given, with T = (125 + 273.15) K = 398.15 K. For the diffusion coefficient we add the premise D = D₀ exp(−E_a/k_BT), with an assumed prefactor D₀ = 0.001 cm²/s and an assumed activation energy E_a = 1.0 eV. The times below belong to this model. The steps are:

D = D₀ exp(−E_a/k_BT) = 2.20 × 10⁻¹⁶ cm²/s
τ = d²/(π²D) = 1840 s

Student: When has the centroid covered all but a fraction r = 0.1 of its path?

Lecturer: Keep the first term of (11) and solve for t:

t_r = τ ln[8/(π²r)] = 2.09 τ = 3860 s.

Student: You dropped ε. How do I know that it doesn't matter?

Lecturer: Bound it. The exact time t* satisfies exp(−t*/τ)(1 + ε) = exp(−t_r/τ), so t* = t_r + τ ln(1 + ε). Since ε > 0, t* is later than t_r, and the bound in (11) is smaller at t* than at t_r. With ln(1 + ε) ≤ ε, the delay is at most

τ (π²/8 − 1) exp(−8t_r/τ) = 2.3 × 10⁻⁵ s.

Student: And where are the vacancies at t_r?

Lecturer: Equation (1) puts the centroid at x̄ = 9 nm, and the middle of the film is at 10 nm. Equation (12) gives the concentrations at the faces in units of the mean N/d: 1.25 at x = 0 and 0.754 at x = d.

Student: So with a fraction 0.1 of the path left, the starting face still has a relative excess of 0.2472.

Lecturer: Yes, and (13) predicts it: (π²/4) r = 0.2467. By the choice of t_r this equals the n = 1 term, 2 exp(−t_r/τ), so the difference is the sum of the terms with n ≥ 2 in (12).

Student: If I double the thickness, do I wait twice as long?

Lecturer: Four times. By (10), r depends on t and d through t/τ, and τ is proportional to d². At the same temperature and with the same D, a model film of 40 nm reaches the same r after 1.54 × 10⁴ s.